# Why the arm error of a Greek cross falls exponentially: a program that tests the result

```python
"""Finite-arm error of a Greek-cross sheet-resistance structure.

Result under test: with full-width equipotential contacts at the arm ends,
(pi/ln 2) V/I is below the true sheet resistance by a fraction that is, to
leading order in exp(-2 pi L/w),
    E = (2 exp(-pi/2) / ln 2) exp(-2 pi L/w).
L: arm length from the central square; w: arm width; V/I: voltage between two
adjacent contacts divided by the current through the other two.
The check is a resistor network of the whole cross, with w = 1 and sheet
resistance 1, on three meshes, extrapolated to zero cell size.
"""
import numpy as np
from scipy.integrate import quad
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import splu

PI, LN2 = np.pi, np.log(2.0)
PREFACTOR = 2 * np.exp(-PI / 2) / LN2
R_IDEAL = LN2 / PI


def arm_error(length):
    """Derived fractional error for arm length in units of the width."""
    return PREFACTOR * np.exp(-2 * PI * length)


def reflection(ell):
    """Slowest-mode reflection at a contact of interface length ell (w = 1)."""
    return -(1 - PI * ell) / (1 + PI * ell)


def top_contact_length(transfer):
    """Interface length seen by the slowest mode at a long top contact."""
    return transfer / np.sqrt(1 + (PI * transfer) ** 2)


def solve_cross(n, arm, ell=0.0, pad=0.0, transfer=None, ratio=1.0):
    """Solve the network with n cells per width.

    Columns of the result: current in at contact 0 and out at 1; current in at
    3 and out at 2. ratio is the conductivity ratio along the two arm axes at
    fixed geometric mean. A top contact covers an extra arm length pad.
    """
    m = round((arm + pad) * n)
    size = n + 2 * m
    band = np.zeros(size, dtype=bool)
    band[m:m + n] = True
    inside = band[:, None] | band[None, :]
    count = int(inside.sum())
    ids = -np.ones((size, size), dtype=int)
    ids[inside] = np.arange(count)
    g_axis = (ratio ** 0.5, ratio ** -0.5)

    first, second, weight = [], [], []
    for a, b, g in ((ids[:, :-1], ids[:, 1:], g_axis[0]),
                    (ids[:-1, :], ids[1:, :], g_axis[1])):
        ok = (a >= 0) & (b >= 0)
        first += [a[ok], b[ok]]
        second += [b[ok], a[ok]]
        weight += [np.full(int(ok.sum()), g)] * 2
    links = coo_matrix((np.concatenate(weight),
                        (np.concatenate(first), np.concatenate(second))),
                       shape=(count, count)).tocsr()

    # each arm is indexed [distance from the mouth, position across the arm]
    arms = [np.rot90(ids, k)[m:m + n, m + n:].T for k in range(4)]
    metal = np.zeros((count, 4))
    for k, cells in enumerate(arms):
        if transfer is None:
            metal[cells[-1], k] = g_axis[k % 2] / (0.5 + ell * n)
        else:
            metal[cells[round(arm * n):], k] = 1 / (n * transfer) ** 2

    degree = np.asarray(links.sum(axis=1)).ravel() + metal.sum(axis=1)
    matrix = (diags(degree) - links).tocsc()
    factor = splu(matrix, permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.0,
                  options=dict(SymmetricMode=True))
    unit_fields = factor.solve(metal)
    conductance = np.diag(metal.sum(axis=0)) - metal.T @ unit_fields
    currents = np.array([[1.0, 0.0], [-1.0, 0.0], [0.0, -1.0], [0.0, 1.0]])
    volts = np.zeros((4, 2))
    volts[:3] = np.linalg.solve(conductance[:3, :3], currents[:3])
    return volts, unit_fields @ volts, arms


def extrapolate(values):
    """Remove the h^(4/3) re-entrant-corner error, then the h^2 error."""
    c, m, f = [np.asarray(v, dtype=float) for v in values]
    p = 2 ** (4 / 3)
    return (4 * (p * f - m) / (p - 1) - (p * m - c) / (p - 1)) / 3


def cross_resistance(volts):
    return volts[3, 0] - volts[2, 0]


# Example: rough typical values for a niobium-doped anatase TiO2 film
resistivity = 1e-3        # ohm cm
thickness_nm = 100.0
width_um = 10.0
arm_um = 10.0
current_uA = 100.0
contact_ohm_cm2 = 1e-6    # specific contact resistance
substrate_k = 1.0         # W/(m K), glass
temp_coeff = 1e-3         # 1/K, size of the resistance temperature coefficient
seebeck_uV_K = 50.0       # size only
meter_offset_uV = 1.0

sheet = resistivity / (thickness_nm * 1e-7)
transfer_um = np.sqrt(contact_ohm_cm2 / sheet) * 1e4
transfer_rel = transfer_um / width_um
arm_rel = arm_um / width_um

# Network calculations
lengths = np.array([0.25, 0.5, 0.75, 1.0, 1.25])
meshes = (16, 32, 64)
long_R, errors, special, products, rates = [], [], [], [], []
drive_R, aniso_R, aniso_E = [], [], []
for n in meshes:
    volts, field, arms = solve_cross(n, 3.0)
    reference = cross_resistance(volts)
    long_R.append(reference)
    # the width average in a currentless arm must equal the contact potential
    average = field[arms[3], 0].mean(axis=1)
    assert np.max(np.abs(average - volts[3, 0])) < 1e-8
    # the width average in a current-carrying arm must not be constant
    assert np.ptp(field[arms[0], 0].mean(axis=1)) > 1.0

    shape = np.cos(PI * (np.arange(n) + 0.5) / n)
    far = np.array([2 / n * (shape @ field[a[n]]) for a in arms])
    near = np.array([2 / n * (shape @ field[a[n // 2]]) for a in arms])
    products.append(far[:, 0] * far[:, 1] * np.exp(2 * PI * (1 + 0.5 / n)))
    rates.append(np.log(near[:, 0] / far[:, 0]) / 0.5)

    row = []
    for length in lengths:
        v = solve_cross(n, length)[0]
        row.append(1 - cross_resistance(v) / reference)
        if length == 1.0:
            drive_R.append(v[0, 0] - v[1, 0])
    errors.append(row)

    altered = [solve_cross(n, 0.5, ell=1 / PI)[0],
               solve_cross(n, 0.5, ell=30.0)[0],
               solve_cross(n, arm_rel, pad=1.0, transfer=transfer_rel)[0]]
    special.append([1 - cross_resistance(v) / reference for v in altered])

    r_long = cross_resistance(solve_cross(n, 3.0, ratio=2.0)[0])
    r_short = cross_resistance(solve_cross(n, 1.0, ratio=2.0)[0])
    aniso_R.append(r_long)
    aniso_E.append(1 - r_short / r_long)

R_num = float(extrapolate(long_R))
E_num = extrapolate(errors)
E_matched, E_resistive, E_top = extrapolate(special)
mode_products = extrapolate(products)
mode_rates = extrapolate(rates)
R_drive = float(extrapolate(drive_R))
R_aniso = float(extrapolate(aniso_R))
E_aniso = float(extrapolate(aniso_E))

# Tests: tolerances allow for the residual error of the extrapolated meshes
# and for the higher-order terms that the formulas leave out
assert abs(R_num / R_IDEAL - 1) < 5e-4
E_formula = arm_error(lengths)
allowed = 0.3 * np.exp(-2 * PI * lengths) + 0.005
assert np.all(np.abs(E_num / E_formula - 1) < allowed)
error_rate = np.log(E_num[2] / E_num[4]) / (lengths[4] - lengths[2])
assert abs(error_rate / (2 * PI) - 1) < 0.01
assert np.all(np.abs(mode_rates / PI - 1) < 0.005)

amplitude = np.exp(-PI / 4) / (np.sqrt(2) * PI)
assert np.all(np.abs(mode_products / amplitude ** 2 - 1) < 0.01)
# error rebuilt from the network's own mode amplitudes and reciprocity
E_from_modes = PI * mode_products.sum() * np.exp(-2 * PI) / R_num
assert abs(E_from_modes / E_num[3] - 1) < 0.015

# changing only the reflection at the contact must remove, reverse or weaken
# the leading error
assert abs(E_matched) < 0.02 * E_num[1]
E_resistive_formula = -reflection(30.0) * arm_error(0.5)
assert E_resistive < 0 and abs(E_resistive / E_resistive_formula - 1) < 0.02
gamma_top = reflection(top_contact_length(transfer_rel))
E_top_formula = -gamma_top * arm_error(arm_rel)
assert abs(E_top / E_top_formula - 1) < 0.03

assert abs(R_drive - 2.5) < 2e-3
assert abs(R_aniso / R_IDEAL - 1) < 1e-3

# axis distance of the conformal map, with the substitution s = v^2
s_end = 1000.0
map_integral = quad(lambda v: 2 * (1 + v ** 4) ** -0.25, 0, np.sqrt(s_end),
                    epsabs=1e-11, epsrel=1e-11, limit=200)[0]
map_constant = map_integral - np.log(s_end)
assert abs(map_constant - (PI / 4 + 1.5 * LN2)) < 1e-6

# Example and neglected effects
E_example = arm_error(arm_rel)
ideal_mV = current_uA * 1e-6 * sheet * R_IDEAL * 1e3
read_mV = ideal_mV * (1 - E_example)
inferred = read_mV * 1e-3 / (current_uA * 1e-6) / R_IDEAL
power_W = (current_uA * 1e-6) ** 2 * sheet * (2 * arm_rel + 0.5)
heated_area = (width_um ** 2 + 2 * width_um * arm_um) * 1e-12
heat_radius = np.sqrt(heated_area / PI)
heating_K = power_W / (4 * substrate_k * heat_radius)
thermo_uV = seebeck_uV_K * heating_K
field_V_cm = current_uA * 1e-6 * sheet / (width_um * 1e-4)
vertical = resistivity * thickness_nm * 1e-7 / 3

print(f"Long-arm V/(I Rs): network {R_num:.6f}, ln2/pi {R_IDEAL:.6f}")
print(f"Error prefactor: {PREFACTOR:.4f}")
print(f"Map constant: quadrature {map_constant:.6f}")
print(f"Map constant: pi/4 + 1.5 ln2 = {PI / 4 + 1.5 * LN2:.6f}")
print("L/w, network error (%), formula error (%), ratio:")
for length, e_n, e_f in zip(lengths, E_num, E_formula):
    print(f"  {length:.2f}  {100 * e_n:.5f}  {100 * e_f:.5f}  {e_n / e_f:.4f}")
print(f"Mode decay rate times w: {mode_rates.mean():.4f} (pi = {PI:.4f})")
print(f"Error decay rate times w: {error_rate:.4f} (2 pi = {2 * PI:.4f})")
print(f"Mode amplitude/(Rs I), formula: {amplitude:.5f}")
print("Mode amplitude/(Rs I), network, four arms:",
      " ".join(f"{np.sqrt(a):.5f}" for a in mode_products))
print(f"Error at L=w rebuilt from modes: {100 * E_from_modes:.5f} %")
print(f"L=w/2, contact length w/pi: error {100 * E_matched:.5f} %")
print(f"L=w/2, contact length 30w: error {100 * E_resistive:.4f} %")
print(f"  reflection formula: {100 * E_resistive_formula:.4f} %")
print(f"Drive resistance/Rs at L=w: network {R_drive:.5f}")
print("Example: Nb-doped anatase TiO2 film, rough typical values")
print(f"Resistivity: {resistivity:.1e} ohm cm")
print(f"Thickness: {thickness_nm:.0f} nm")
print(f"Arm width: {width_um:.0f} um; arm length: {arm_um:.0f} um")
print(f"Current: {current_uA:.0f} uA")
print(f"True sheet resistance: {sheet:.2f} ohm per square")
print(f"Voltage, infinite arms: {ideal_mV:.5f} mV")
print(f"Voltage, finite arms: {read_mV:.5f} mV")
print(f"Inferred sheet resistance: {inferred:.3f} ohm per square")
print(f"Arm error, ideal end contacts: {100 * E_example:.4f} %")
for target in (1e-3, 1e-4):
    need = width_um * np.log(PREFACTOR / target) / (2 * PI)
    print(f"Arm length for {100 * target:.2f} % error: {need:.2f} um")
print("Neglected effects")
print(f"Specific contact resistance: {contact_ohm_cm2:.1e} ohm cm2")
print(f"Transfer length: {transfer_um:.2f} um")
print(f"Mode reflection at top contact: {gamma_top:.4f}")
print(f"Arm error, top contact, formula: {100 * E_top_formula:.4f} %")
print(f"Arm error, top contact, network: {100 * E_top:.4f} %")
print(f"Drive power: {power_W * 1e6:.2f} uW")
print(f"Substrate thermal conductivity: {substrate_k:.1f} W/(m K)")
print(f"Self-heating estimate: {heating_K:.3f} K")
print(f"Temperature coefficient size: {temp_coeff:.1e} per K")
print(f"Resistance change by heating: {100 * temp_coeff * heating_K:.4f} %")
print(f"Seebeck coefficient size: {seebeck_uV_K:.0f} uV/K")
print(f"Thermoelectric voltage, upper estimate: {thermo_uV:.2f} uV")
print(f"  relative to signal: {0.1 * thermo_uV / ideal_mV:.3f} %")
print(f"Voltmeter offset {meter_offset_uV:.0f} uV relative to signal: "
      f"{0.1 * meter_offset_uV / ideal_mV:.3f} %")
print(f"Electric field in driven arm: {field_V_cm:.1f} V/cm")
print(f"Vertical film resistance: {vertical:.2e} ohm cm2")
print(f"Conductivity ratio 2, long arms V/(I Rs): {R_aniso:.6f}")
print(f"Conductivity ratio 2, arm error at L=w: {100 * E_aniso:.4f} %")
print("all tests passed")
```

Printed output:

```
Long-arm V/(I Rs): network 0.220633, ln2/pi 0.220636
Error prefactor: 0.5998
Map constant: quadrature 1.825119
Map constant: pi/4 + 1.5 ln2 = 1.825119
L/w, network error (%), formula error (%), ratio:
  0.25  12.14216  12.46890  0.9738
  0.50  2.57520  2.59203  0.9935
  0.75  0.53806  0.53883  0.9986
  1.00  0.11197  0.11201  0.9997
  1.25  0.02328  0.02328  0.9999
Mode decay rate times w: 3.1416 (pi = 3.1416)
Error decay rate times w: 6.2806 (2 pi = 6.2832)
Mode amplitude/(Rs I), formula: 0.10262
Mode amplitude/(Rs I), network, four arms: 0.10262 0.10262 0.10262 0.10262
Error at L=w rebuilt from modes: 0.11201 %
L=w/2, contact length w/pi: error 0.00566 %
L=w/2, contact length 30w: error -2.5201 %
  reflection formula: -2.5376 %
Drive resistance/Rs at L=w: network 2.49975
Example: Nb-doped anatase TiO2 film, rough typical values
Resistivity: 1.0e-03 ohm cm
Thickness: 100 nm
Arm width: 10 um; arm length: 10 um
Current: 100 uA
True sheet resistance: 100.00 ohm per square
Voltage, infinite arms: 2.20636 mV
Voltage, finite arms: 2.20388 mV
Inferred sheet resistance: 99.888 ohm per square
Arm error, ideal end contacts: 0.1120 %
Arm length for 0.10 % error: 10.18 um
Arm length for 0.01 % error: 13.85 um
Neglected effects
Specific contact resistance: 1.0e-06 ohm cm2
Transfer length: 1.00 um
Mode reflection at top contact: -0.5388
Arm error, top contact, formula: 0.0604 %
Arm error, top contact, network: 0.0604 %
Drive power: 2.50 uW
Substrate thermal conductivity: 1.0 W/(m K)
Self-heating estimate: 0.064 K
Temperature coefficient size: 1.0e-03 per K
Resistance change by heating: 0.0064 %
Seebeck coefficient size: 50 uV/K
Thermoelectric voltage, upper estimate: 3.20 uV
  relative to signal: 0.145 %
Voltmeter offset 1 uV relative to signal: 0.045 %
Electric field in driven arm: 10.0 V/cm
Vertical film resistance: 3.33e-09 ohm cm2
Conductivity ratio 2, long arms V/(I Rs): 0.220633
Conductivity ratio 2, arm error at L=w: 0.5864 %
all tests passed
```
